# Cubic growth of forward-scattering variance in electron-beam resist exposure: a program that tests the result

```python
"""
Result under test: a parallel pencil beam with constant angular diffusion has
    <x^2> = kappa z^3 / 3
at depth z, for small angles, no energy loss and no return from the substrate.
Symbols: x lateral position (nm), slope = projected angle (rad), z depth (nm),
kappa = growth of the projected mean square angle per depth (rad^2/nm),
b = Z e^2/(4 pi eps0 p v) (nm), theta_s = screening angle (rad).
The example is a screened-Rutherford model of a polymer resist. Single
deflections are limited to a cutoff, which defines the forward beam.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

rng = np.random.default_rng(20)

# ---------- model parameters (round values) ----------
E0 = 50e3               # beam energy, eV
Z = 6                   # effective atomic number
n_atoms = 60.0          # atoms per nm^3
cutoff = 0.3            # largest single deflection, rad
thickness = 1000.0      # nm
I_mean = 70.0           # mean excitation energy, eV
spot, divergence = 5.0, 0.005        # incident rms spot (nm), rms angle (rad)
back_ratio, back_range = 0.7, 10e3   # rough backscatter energy ratio, range nm

mc2 = const.m_e * const.c**2 / const.e
hbar_c = const.hbar * const.c / const.e * 1e9          # eV nm
a_bohr = const.physical_constants["Bohr radius"][0] * 1e9
r_e = const.physical_constants["classical electron radius"][0] * 1e9


def beam(energy):
    """Return b, screening angle and v/c for a relativistic electron."""
    pc = np.sqrt(energy * (energy + 2 * mc2))
    beta = pc / (energy + mc2)
    b = Z * const.fine_structure * hbar_c / (pc * beta)
    screening_radius = 0.885 * a_bohr * Z ** (-1 / 3)
    return b, hbar_c / (pc * screening_radius), beta


def kappa_formula(energy, limit):
    b, ts, _ = beam(energy)
    r = (limit / ts) ** 2
    return 2 * np.pi * n_atoms * b**2 * (np.log1p(r) - r / (1 + r))


b, theta_s, beta = beam(E0)


def angle_integral(power):
    """n times the integral of theta^power over the cross-section."""
    def g(t):
        return t**power * 2 * np.pi * t * 4 * b**2 / (t*t + theta_s**2)**2
    return n_atoms * quad(g, 0, cutoff, epsabs=0, epsrel=1e-10, limit=300)[0]


rate = angle_integral(0)
kappa = angle_integral(2) / 2
kappa4 = 3 * angle_integral(4) / 8
assert abs(kappa / kappa_formula(E0, cutoff) - 1) < 1e-7

# ---------- Gaussian solution of the Fermi equation ----------
X, T = sp.symbols("X T", real=True)
D, K = sp.symbols("D K", positive=True)
density = sp.sqrt(3) / (sp.pi * K * D**2) * sp.exp(
    -2 / K * (T**2 / D - 3 * X * T / D**2 + 3 * X**2 / D**3))
residual = (sp.diff(density, D) + T * sp.diff(density, X)
            - K / 2 * sp.diff(density, T, 2))
assert sp.simplify(residual / density) == 0
k_test, d_test = 0.6, 1.7
xs, ts_grid = np.linspace(-12, 12, 1201), np.linspace(-12, 12, 1201)
values = sp.lambdify((X, T, D, K), density, "numpy")(
    xs[:, None], ts_grid[None, :], d_test, k_test)
cell = (xs[1] - xs[0]) * (ts_grid[1] - ts_grid[0])
assert abs(values.sum() * cell - 1) < 1e-8
x2_grid = (values * xs[:, None]**2).sum() * cell
assert abs(x2_grid / (k_test * d_test**3 / 3) - 1) < 1e-8


# ---------- random walks made of straight flights and collisions ----------
def draw_square(size):
    """Squared deflection from the screened-Rutherford law, up to cutoff."""
    q = rng.random(size) * cutoff**2 / (cutoff**2 + theta_s**2)
    return theta_s**2 * q / (1 - q)


def draw_angle(size):
    return np.sqrt(draw_square(size))


def walk(depth, coll_rate, sampler, count, s0=0.0, d0=0.0):
    """Small-angle walk: returns x and slope of each electron at depth."""
    x = s0 * rng.standard_normal(count)
    slope = d0 * rng.standard_normal(count)
    left = np.full(count, float(depth))
    out_x, out_slope = [], []
    while x.size:
        flight = rng.exponential(1 / coll_rate, x.size)
        leaves = flight >= left
        step = np.minimum(flight, left)
        x = x + slope * step
        out_x.append(x[leaves])
        out_slope.append(slope[leaves])
        stay = ~leaves
        x, slope, left = x[stay], slope[stay], (left - step)[stay]
        azimuth = 2 * np.pi * rng.random(x.size)
        slope = slope + sampler(x.size) * np.cos(azimuth)
    return np.concatenate(out_x), np.concatenate(out_slope)


def check_mean(sample, expected):
    """Sample mean must agree within five standard errors."""
    error = sample.std() / np.sqrt(sample.size)
    assert abs(sample.mean() - expected) < 5 * error, (sample.mean(), expected)


depths = [250.0, 500.0, thickness]
walk_variance = []
for z in depths:
    x, slope = walk(z, rate, draw_angle, 1_000_000)
    check_mean(x**2, kappa * z**3 / 3)
    check_mean(x * slope, kappa * z**2 / 2)
    check_mean(slope**2, kappa * z)
    walk_variance.append(np.mean(x**2))
exponent = np.log(walk_variance[-1] / walk_variance[0]) / np.log(
    depths[-1] / depths[0])
assert abs(exponent - 3) < 0.02

# x and slope now hold the walk to the full thickness
variance = kappa * thickness**3 / 3
sigma = np.sqrt(variance)
excess = 9 * kappa4 / (5 * kappa**2 * thickness)
check_mean(x**4, (3 + excess) * variance**2)
correlation = np.corrcoef(x, slope)[0, 1]
assert abs(correlation - np.sqrt(3) / 2) < 0.01
inside = np.mean(np.abs(x) < sigma)
median_x = np.median(np.abs(x))

# Another collision law with the same kappa: many equal small deflections
many_rate = 0.2
equal_angle = np.sqrt(2 * kappa / many_rate)
xm, _ = walk(thickness, many_rate, lambda m: np.full(m, equal_angle), 100_000)
check_mean(xm**2, variance)
inside_many = np.mean(np.abs(xm) < sigma)
gauss_inside = quad(lambda u: np.exp(-u*u/2) / np.sqrt(2*np.pi), -1, 1)[0]
assert abs(inside_many - gauss_inside) < 0.008

# Incident spot and divergence, made large so that an error would show
xb, _ = walk(thickness, rate, draw_angle, 400_000, 50.0, 0.05)
check_mean(xb**2, variance + 50.0**2 + (0.05 * thickness)**2)


# ---------- finite angles: three-dimensional walk ----------
def walk_3d(depth, count):
    """Exact directions; the cutoff acts on 2 sin(theta/2)."""
    x, z = np.zeros(count), np.zeros(count)
    u, v, w = np.zeros(count), np.zeros(count), np.ones(count)
    out = []
    while x.size:
        flight = rng.exponential(1 / rate, x.size)
        crosses = z + w * flight >= depth
        out.append(x[crosses] + u[crosses] * (depth - z[crosses])
                   / w[crosses])
        x, z = x + u * flight, z + w * flight
        stay = (~crosses) & (z >= 0)
        x, z, u, v, w = x[stay], z[stay], u[stay], v[stay], w[stay]
        cos_t = 1 - draw_square(x.size) / 2
        sin_t = np.sqrt(1 - cos_t**2)
        phi = 2 * np.pi * rng.random(x.size)
        p, q = sin_t * np.cos(phi), sin_t * np.sin(phi)
        h = np.sqrt(u*u + w*w)
        u, v, w = (cos_t*u + (-p*w + q*u*v) / h,
                   cos_t*v - q*h,
                   cos_t*w + (p*u + q*v*w) / h)
        norm = np.sqrt(u*u + v*v + w*w)
        u, v, w = u / norm, v / norm, w / norm
    return np.concatenate(out)


x3 = walk_3d(thickness, 600_000)
ratio_3d = np.mean(x3**2) / variance
ratio_3d_error = np.std(x3**2) / np.sqrt(x3.size) / variance
assert abs(ratio_3d - 1) < 0.1


# Without a cutoff the mean of tan^2 grows without bound towards 90 degrees
def tan_square(mu_min):
    def g(mu):
        return (1 - mu**2) / mu**2 / (1 - mu + theta_s**2 / 2)**2
    return quad(g, mu_min, 0.5, limit=500)[0] + quad(g, 0.5, 1, limit=500)[0]


assert tan_square(1e-4) / tan_square(1e-3) > 8

# ---------- energy loss: Bethe formula for electrons ----------
tau = E0 / mc2
bracket = (np.log(tau**2 * (tau + 2) / (2 * (I_mean / mc2)**2)) + 1 - beta**2
           + (tau**2 / 8 - (2 * tau + 1) * np.log(2)) / (tau + 1)**2)
stopping = 2 * np.pi * r_e**2 * mc2 * Z * n_atoms / beta**2 * bracket


def kappa_at(z):
    return kappa_formula(E0 - stopping * z, cutoff)


variance_loss = quad(lambda s: kappa_at(s) * (thickness - s)**2,
                     0, thickness)[0]
moments = solve_ivp(lambda z, m: [2 * m[1], m[2], kappa_at(z)],
                    (0, thickness), [0, 0, 0], rtol=1e-9, atol=1e-12).y[:, -1]
assert abs(moments[0] / variance_loss - 1) < 1e-6

# ---------- other neglected effects ----------
large_rate = 4 * np.pi * n_atoms * b**2 * (
    1 / (cutoff**2 + theta_s**2) - 1 / (4 + theta_s**2))
large_share = 1 - np.exp(-large_rate * thickness)
beam_extra = spot**2 + (divergence * thickness)**2
rms_back = np.sqrt((variance + back_ratio * back_range**2 / 2)
                   / (1 + back_ratio))

print(f"Beam energy: {E0/1e3:.0f} keV")
print(f"Effective atomic number: {Z}")
print(f"Atom density: {n_atoms:.0f} per nm^3")
print(f"Resist thickness: {thickness:.0f} nm")
print(f"Cutoff of single deflection: {cutoff:.2f} rad")
print(f"Speed v/c: {beta:.4f}")
print(f"Collision length b: {b:.4e} nm")
print(f"Screening angle: {theta_s:.5f} rad")
print(f"Elastic mean free path: {1/rate:.1f} nm")
print(f"Mean number of collisions: {rate*thickness:.2f}")
print(f"kappa: {kappa:.4e} rad^2/nm")
print(f"Projected rms angle at full depth: {np.sqrt(kappa*thickness):.4f} rad")
for z, v_walk in zip(depths, walk_variance):
    print(f"rms x at {z:.0f} nm: law {np.sqrt(kappa*z**3/3):.2f} nm, "
          f"walk {np.sqrt(v_walk):.2f} nm")
print(f"Variance of x at full depth, law: {variance:.1f} nm^2")
print(f"rms x at full depth: {sigma/1e3:.4f} um")
print(f"rms radius at full depth: {np.sqrt(2)*sigma:.2f} nm")
print(f"Depth exponent of variance from walks: {exponent:.4f}")
print(f"Correlation of x and slope from walk: {correlation:.4f}")
print(f"Excess kurtosis of x, formula: {excess:.3f}")
print(f"Excess kurtosis of x, walk: {np.mean(x**4)/np.mean(x**2)**2-3:.3f}")
print(f"Share within one rms x, resist model: {inside:.4f}")
print(f"Share within one rms x, 200 small kicks: {inside_many:.4f}")
print(f"Share within one rms x, Gaussian: {gauss_inside:.4f}")
print(f"Median |x| at full depth, resist model: {median_x:.2f} nm")
print(f"Mean excitation energy used: {I_mean:.0f} eV")
print(f"Stopping power: {stopping:.3f} eV/nm")
print(f"Energy lost in resist: {stopping*thickness:.0f} eV")
print(f"Variance change, energy loss: {100*(variance_loss/variance-1):.2f} %")
print(f"Variance change, finite angles: {100*(ratio_3d-1):.2f} "
      f"+/- {100*ratio_3d_error:.2f} %")
for limit in (0.2, 0.4):
    s_limit = np.sqrt(kappa_formula(E0, limit) * thickness**3 / 3)
    print(f"rms x at full depth for cutoff {limit:.1f} rad: {s_limit:.2f} nm")
print(f"Share with a deflection above cutoff: {100*large_share:.2f} %")
print(f"Variance change, atomic electrons (1/Z without screening, too low): {100/Z:.0f} %")
print(f"Incident rms spot: {spot:.0f} nm")
print(f"Incident rms divergence: {1e3*divergence:.0f} mrad")
print(f"Variance change, spot and divergence: {100*beam_extra/variance:.2f} %")
print(f"Backscatter energy ratio (rough input): {back_ratio:.1f}")
print(f"Backscatter range (rough input): {back_range/1e3:.0f} um")
print(f"Backscatter share of large-area dose: "
      f"{100*back_ratio/(1+back_ratio):.0f} %")
print(f"rms x of dose with backscatter: {rms_back/1e3:.2f} um")
print("verified")
```

Printed output:

```
Beam energy: 50 keV
Effective atomic number: 6
Atom density: 60 per nm^3
Resist thickness: 1000 nm
Cutoff of single deflection: 0.30 rad
Speed v/c: 0.4127
Collision length b: 9.0428e-05 nm
Screening angle: 0.03307 rad
Elastic mean free path: 179.5 nm
Mean number of collisions: 5.57
kappa: 1.0587e-05 rad^2/nm
Projected rms angle at full depth: 0.1029 rad
rms x at 250 nm: law 7.43 nm, walk 7.42 nm
rms x at 500 nm: law 21.00 nm, walk 21.07 nm
rms x at 1000 nm: law 59.41 nm, walk 59.49 nm
Variance of x at full depth, law: 3529.0 nm^2
rms x at full depth: 0.0594 um
rms radius at full depth: 84.01 nm
Depth exponent of variance from walks: 3.0031
Correlation of x and slope from walk: 0.8660
Excess kurtosis of x, formula: 3.023
Excess kurtosis of x, walk: 3.023
Share within one rms x, resist model: 0.7608
Share within one rms x, 200 small kicks: 0.6823
Share within one rms x, Gaussian: 0.6827
Median |x| at full depth, resist model: 29.17 nm
Mean excitation energy used: 70 eV
Stopping power: 0.719 eV/nm
Energy lost in resist: 719 eV
Variance change, energy loss: 0.59 %
Variance change, finite angles: 3.62 +/- 0.31 %
rms x at full depth for cutoff 0.2 rad: 52.21 nm
rms x at full depth for cutoff 0.4 rad: 64.11 nm
Share with a deflection above cutoff: 6.40 %
Variance change, atomic electrons (1/Z without screening, too low): 17 %
Incident rms spot: 5 nm
Incident rms divergence: 5 mrad
Variance change, spot and divergence: 1.42 %
Backscatter energy ratio (rough input): 0.7
Backscatter range (rough input): 10 um
Backscatter share of large-area dose: 41 %
rms x of dose with backscatter: 4.54 um
verified
```
